\section*{Bond currents and local transmission}

\subsection*{Statement}

A device with Hermitian matrix $H$ in an orthonormal basis of localized orbitals (``sites'') is coupled to leads $L$ and $R$. Let $\rho_{ij}=\langle c_j^\dagger c_i\rangle$. The particle current from site $i$ to site $j$, per spin, is
\begin{equation}
J_{i\to j}=\frac{2}{\hbar}\,\mathrm{Im}\,(H_{ji}\rho_{ij}).
\label{bond}
\end{equation}
For particles injected from $L$ at energy $E$, the local transmission is
\begin{equation}
\mathcal T_{i\to j}(E)=2\,\mathrm{Im}\,[H_{ji}A^L_{ij}(E)],\qquad A^L=G\Gamma_LG^\dagger .
\label{local}
\end{equation}
It is conserved at every interior site. Summed over the bonds crossing any cut that separates the leads, it gives the Caroli transmission
\begin{equation}
T(E)=\mathrm{Tr}\,[\Gamma_RG\Gamma_LG^\dagger].
\label{caroli}
\end{equation}
The value on a single bond can exceed $T$ or be negative.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The particles do not interact, and the Hamiltonian is static. The device has finitely many sites, and there is no direct coupling between the leads.
\item Lead $\alpha$ has Hamiltonian $H_\alpha$ with a continuous spectrum. The matrix $\tau_\alpha$ couples it to the device, with $\tau_\alpha$ acting from lead to device.
\item The state is stationary. Scattering states originating in lead $\alpha$ have occupation $f_\alpha(E)$, and there are no bound states.
\end{enumerate}
The retarded functions are
\begin{equation}
G=(E-H-\Sigma_L-\Sigma_R)^{-1},\quad
\Sigma_\alpha=\tau_\alpha g_\alpha\tau_\alpha^\dagger,\quad
g_\alpha=(E+i0^+-H_\alpha)^{-1},
\end{equation}
with $\Gamma_\alpha=i(\Sigma_\alpha-\Sigma_\alpha^\dagger)$, $\Sigma=\Sigma_L+\Sigma_R$ and $\Gamma=\Gamma_L+\Gamma_R$. An interior site $i$ has no coupling to a lead, so row $i$ and column $i$ of both self-energies vanish.

\subsection*{Proof of the bond current}

Let the indices run over all orbitals, including those of the leads. The density matrix obeys $i\hbar\,\dot\rho=[H,\rho]$. Its diagonal element gives
\begin{equation}
\dot\rho_{ii}=-\frac{i}{\hbar}\sum_j(H_{ij}\rho_{ji}-\rho_{ij}H_{ji})
=\frac{2}{\hbar}\sum_j\mathrm{Im}\,(H_{ij}\rho_{ji}),
\end{equation}
because the second product is the complex conjugate of the first. The term containing $H_{ij}$ is assigned to the bond between $i$ and $j$ and is the inflow $J_{j\to i}$. Exchanging the labels gives \eqref{bond}. Hermiticity of $H$ and $\rho$ gives $J_{j\to i}=-J_{i\to j}$, so what leaves one site enters the other.

\subsection*{Proof of the energy-resolved form}

Let $|q\rangle$ be an eigenstate of the isolated lead $\alpha$ with energy $E$. The scattering state that originates from it has device part $\psi$ and lead parts $\chi_\beta$, which satisfy
\begin{equation}
(E-H)\psi=\sum_\beta\tau_\beta\chi_\beta,\qquad
\chi_\beta=\delta_{\alpha\beta}|q\rangle+g_\beta\tau_\beta^\dagger\psi .
\end{equation}
Eliminating $\chi_\beta$ yields $(E-H-\Sigma)\psi=\tau_\alpha|q\rangle$, hence $\psi=G\tau_\alpha|q\rangle$. Summing $\psi\psi^\dagger$ over the occupied states inserts $\delta(E-H_\alpha)$ between $\tau_\alpha$ and $\tau_\alpha^\dagger$. Since $2\pi\delta(E-H_\alpha)=i(g_\alpha-g_\alpha^\dagger)$,
\begin{equation}
\rho=\sum_\alpha\int\frac{dE}{2\pi}\,f_\alpha\,G\Gamma_\alpha G^\dagger .
\label{rho}
\end{equation}
Inserting this in \eqref{bond} and using $2\pi\hbar=h$ gives
\begin{equation}
J_{i\to j}=\frac1h\int dE\,\bigl[f_L\mathcal T_{i\to j}+f_R\mathcal T^{R}_{i\to j}\bigr],
\label{total}
\end{equation}
where $\mathcal T^{R}_{i\to j}$ is \eqref{local} with $\Gamma_L$ replaced by $\Gamma_R$.

\subsection*{Proof of conservation}

Multiplying $(E-H-\Sigma)G=1$ from the right by $\Gamma_LG^\dagger$ gives
\begin{equation}
HA^L=EA^L-\Sigma A^L-\Gamma_LG^\dagger .
\end{equation}
The inflow to site $i$ from the other device sites is $2\,\mathrm{Im}\,(HA^L)_{ii}$; the term $j=i$ is real and drops out. As $EA^L_{ii}$ is also real,
\begin{equation}
\sum_j\mathcal T_{j\to i}=-2\,\mathrm{Im}\,\bigl[(\Sigma A^L)_{ii}+(\Gamma_LG^\dagger)_{ii}\bigr].
\label{balance}
\end{equation}
At an interior site the rows of $\Sigma$ and $\Gamma_L$ vanish, so the sum is zero.

\subsection*{Proof of the cut rule}

Divide the device into sets $S$ and $\bar S$, with every site coupled to $L$ in $S$ and every site coupled to $R$ in $\bar S$. Sum \eqref{balance} over $\bar S$. Bonds with both ends in $\bar S$ cancel by antisymmetry. On the right, rows of $\Sigma_L$ and $\Gamma_L$ belonging to $\bar S$ vanish. Rows of $\Sigma_R$ belonging to $S$ vanish too, so the remaining sum is a full trace:
\begin{equation}
\sum_{i\in S}\sum_{j\in\bar S}\mathcal T_{i\to j}
=-2\,\mathrm{Im}\,\mathrm{Tr}\,(\Sigma_RA^L)
=\mathrm{Tr}\,[i(\Sigma_R-\Sigma_R^\dagger)A^L]=T .
\end{equation}
The middle step uses $-2\,\mathrm{Im}\,z=i(z-z^*)$ and $A^L=(A^L)^\dagger$. The result does not depend on where the cut lies.

\subsection*{Net current under bias}

From $(G^\dagger)^{-1}-G^{-1}=\Sigma-\Sigma^\dagger=-i\Gamma$, multiplication by $G$ on the left and $G^\dagger$ on the right gives
\begin{equation}
G\Gamma G^\dagger=i(G-G^\dagger).
\label{spectral}
\end{equation}
If $H$ is real and the self-energies are symmetric matrices, $G$ is symmetric and the right side equals $-2\,\mathrm{Im}\,G$, a real matrix. Then $\mathcal T_{i\to j}+\mathcal T^R_{i\to j}=0$, and \eqref{total} becomes
\begin{equation}
J_{i\to j}=\frac1h\int dE\,(f_L-f_R)\,\mathcal T_{i\to j}(E).
\label{net}
\end{equation}

\subsection*{Proof that a bond can exceed $T$ or reverse}

One example suffices. Three sites with zero site energies form a triangle with all hopping elements $-t$, where $t>0$. Lead $L$ acts on site 1 and lead $R$ on site 2, each with self-energy $-i\gamma/2$, $\gamma>0$. Set $E=2t$. Here $A^L_{ij}=\gamma G_{i1}G_{j1}^*$. Row 3 of $(E-H-\Sigma)G=1$, taken in column 1, gives
\begin{equation}
G_{31}=-\tfrac12(G_{11}+G_{21}).
\end{equation}
Therefore
\begin{equation}
\mathcal T_{1\to3}=t\gamma\,\mathrm{Im}\,(G_{11}G_{21}^*),\qquad
\mathcal T_{1\to2}=-2t\gamma\,\mathrm{Im}\,(G_{11}G_{21}^*).
\end{equation}
Thus $\mathcal T_{1\to2}=-2\mathcal T_{1\to3}$. The cut around site 1 requires $\mathcal T_{1\to2}+\mathcal T_{1\to3}=T$, so
\begin{equation}
\mathcal T_{1\to2}=2T,\qquad \mathcal T_{1\to3}=-T .
\end{equation}
It remains to show that $T$ is not zero. With $G_{31}$ eliminated and $d=(3t+i\gamma)/2$, rows 1 and 2 read $dG_{11}+\tfrac t2G_{21}=1$ and $dG_{21}+\tfrac t2G_{11}=0$. They give
\begin{equation}
G_{21}=-\frac{2t}{(2t+i\gamma)(4t+i\gamma)},\qquad
T=\gamma^2|G_{21}|^2=\frac{4\gamma^2t^2}{(\gamma^2+4t^2)(\gamma^2+16t^2)}>0 .
\end{equation}
One bond carries twice the transmission, while the path through site 3 carries a current backwards.

\subsection*{Illustration: a perfect Au chain}

The chain is modelled by one orbital per atom, zero site energy and an assumed nearest-neighbour hopping element $-t$ with $t=$ 1 eV. Four atoms form the device, and the leads continue the same chain. Removing the first atom of a lead leaves an identical lead, so $\Sigma_\alpha=t^2/(E-\Sigma_\alpha)$ on the end atom. With $E=-2t\cos k$ and $0<k<\pi$, the root with negative imaginary part is $\Sigma_\alpha=-te^{ik}$, whence $\Gamma_\alpha=2t\sin k$ on that atom. Substitution into $(E-H-\Sigma)G=1$ confirms
\begin{equation}
G_{j1}=\frac{e^{ik(j-1)}}{2it\sin k},\qquad
A^L_{j,j+1}=\frac{e^{-ik}}{2t\sin k},\qquad
\mathcal T_{j\to j+1}=2\,\mathrm{Im}\,(-tA^L_{j,j+1})=1 .
\end{equation}
Each cut between neighbouring atoms crosses one bond, so $T=1$ as well.

Let the mean chemical potential lie at an assumed 0.5 eV above the site energy. At this energy $k=$ 1.82 rad and $\Gamma_\alpha=$ 1.94 eV. Inverting the four-site matrix gives $A^L_{12}$ a real part of −0.129 eV$^{-1}$ and an imaginary part of −0.500 eV$^{-1}$. The local transmission of the first bond is then 1.000, and the Caroli trace is 1.000.

Now let $\mu_L-\mu_R=eV$ with $V=$ 10 mV, at zero temperature and with $H$ held fixed. The bias window lies inside the band, where $\mathcal T_{j\to j+1}=1$. Equation \eqref{net}, multiplied by the elementary charge $e$ and by 2 for spin, gives the magnitude of the electric current through every bond of this model:
\begin{equation}
I=\frac{2e}{h}\int_{\mu_R}^{\mu_L}dE=\frac{2e^2}{h}V .
\end{equation}
Its value is 775 nA, with electrons moving from $L$ to $R$.